# Extracting the coupling of an AlN resonator from its two resonances

## Problem

An aluminium nitride plate has its polar axis along its normal and an electrode on each face. It vibrates in its fundamental thickness mode. Its impedance is zero at the series resonance $f_s=5.00$ GHz and infinite at the parallel resonance $f_p=5.15$ GHz. Find the thickness coupling coefficient

$$k_t^2=\frac{e^2}{\varepsilon c^D},\qquad c^D=c^E+\frac{e^2}{\varepsilon}.$$

Here $e$ is the piezoelectric constant, $\varepsilon$ the permittivity at fixed strain, and $c^E$ and $c^D$ the stiffnesses at fixed electric field and fixed electric displacement. The algebra is in atomic units, where $\varepsilon=\varepsilon_r/(4\pi)$, so that $k_t^2=4\pi e^2/(\varepsilon_r c^D)$. The coefficient is a pure number and has the same value in any units.

The plate is ideal: the motion is one-dimensional and linear, nothing is lost, the electrodes have no mass, the faces are free of traction, and there is no stray capacitance.

## A tempting solution

At series resonance the voltage is zero, as if the electrodes were short-circuited. With no voltage there is no field, so the plate has stiffness $c^E$. At parallel resonance no current flows, so $D=0$ and the stiffness is $c^D$. Both modes fit half a wavelength into the thickness, and frequency goes as the square root of stiffness. Hence

$$\frac{f_s^2}{f_p^2}=\frac{c^E}{c^D}=1-k_t^2,$$

$$k_t^2=1-\left(\frac{5.00}{5.15}\right)^2=0.0574 .$$

The second equality in the first line is correct, because $c^E=c^D-e^2/\varepsilon=c^D(1-k_t^2)$. The statement about parallel resonance is also correct. The fault is the step from "no voltage" to "no field". The voltage is the integral of the field across the plate. A short circuit makes that integral vanish, but the field may still point one way near the faces and the other way in the middle.

## The field equations

Let $z$ run from $-d/2$ to $d/2$, let $u(z)$ be the displacement along $z$, and let a prime denote $d/dz$. The stress $T$ and electric displacement $D$ are

$$T=c^E u'-eE,\qquad D=eu'+\varepsilon E .$$

The second law gives $E=(D-eu')/\varepsilon$. Inserted in the first, this yields

$$T=\left(c^E+\frac{e^2}{\varepsilon}\right)u'-\frac{e}{\varepsilon}D=c^Du'-\frac{e}{\varepsilon}D .$$

There is no free charge inside the plate, so $D'=0$ and $D$ is uniform. For a time factor $e^{i\omega t}$, Newton's law with density $\rho$ is $-\rho\omega^2u=T'$. Since $D'=0$, this becomes

$$c^Du''+\rho\omega^2u=0 .$$

The wave therefore travels at $v=\sqrt{c^D/\rho}$ whatever the electrical connection. The connection enters through the boundary conditions.

With $q=\omega/v$, the general solution is $u=B\sin qz+G\cos qz$, with constants $B$ and $G$. Its stress is

$$T=c^Dq\,(B\cos qz-G\sin qz)-\frac{e}{\varepsilon}D .$$

Define $X=qd/2=\omega d/(2v)$. Requiring $T=0$ at both faces and subtracting the two conditions gives $G\sin X=0$. In the range of interest, $0<X\le\pi/2$, this means $G=0$. Adding the conditions gives

$$c^Dq\,B\cos X=\frac{e}{\varepsilon}D .$$

## The impedance

Take the voltage $V$ as the potential of the lower electrode minus that of the upper one, so that $V=\int E\,dz$. The lower electrode then carries charge $D$ per unit area, and the current into it is $I=i\omega AD$ for area $A$. Integrating $E=(D-eu')/\varepsilon$ across the plate,

$$V=\frac{Dd}{\varepsilon}-\frac{e}{\varepsilon}\left[u(d/2)-u(-d/2)\right]
=\frac{Dd}{\varepsilon}-\frac{2e}{\varepsilon}B\sin X .$$

Insert $B=eD/(\varepsilon c^Dq\cos X)$ and take out the factor $Dd/\varepsilon$:

$$V=\frac{Dd}{\varepsilon}\left[1-\frac{e^2}{\varepsilon c^D}\,\frac{2}{qd}\tan X\right]
=\frac{Dd}{\varepsilon}\left[1-k_t^2\,\frac{\tan X}{X}\right],$$

where $qd=2X$ was used. Dividing by $I$, with $C_0=\varepsilon A/d$,

$$Z=\frac{V}{I}=\frac{1}{i\omega C_0}\left[1-k_t^2\,\frac{\tan X}{X}\right].$$

## The extraction

Apart from the pole at zero frequency, which any capacitor has, the first pole of $Z$ is at $X=\pi/2$. From $X=\pi fd/v$ it follows that $f_p=v/(2d)$, and at any frequency

$$X=\frac{\pi}{2}\frac{f}{f_p}.$$

The parallel resonance thus supplies the one combination of thickness and sound speed that is needed. Setting $Z=0$ at $f_s$ gives

$$k_t^2=X_s\cot X_s,\qquad X_s=\frac{\pi}{2}\frac{f_s}{f_p}.$$

With $\delta=\pi/2-X_s=(\pi/2)(f_p-f_s)/f_p$ and $\cot(\pi/2-\delta)=\tan\delta$, this is

$$k_t^2=\frac{\pi}{2}\frac{f_s}{f_p}\tan\!\left[\frac{\pi}{2}\frac{f_p-f_s}{f_p}\right].$$

For the given frequencies, $f_s/f_p=0.970874$, so $X_s=1.525045$ and $\delta=0.045751$. Then $\tan\delta=0.045783$ and

$$k_t^2=1.525045\times0.045783=0.0698,$$

or 7.0 percent.

Each frequency ratio gives one coupling, and the reverse also holds. The derivative of $X\cot X$ is

$$\cot X-\frac{X}{\sin^2X}=\frac{\sin2X-2X}{2\sin^2X},$$

which is negative for $0<X<\pi/2$ because $\sin y<y$ for positive $y$. The function falls steadily from 1 to 0, so each coupling between 0 and 1 belongs to one ratio $f_s/f_p$.

The name of the coefficient matters when values are compared. The ratio $e^2/(\varepsilon c^E)=k_t^2/(1-k_t^2)$ is 7.51 percent for the same plate. The quantity $1-(f_s/f_p)^2$, 5.74 percent, is a legitimate measure of the frequency separation, but it is not $k_t^2$.

## What the short circuit does to the field

The solution gives the field at series resonance. From $u'=qB\cos qz$ and the expression for $B$,

$$E=\frac{D}{\varepsilon}\left[1-k_t^2\,\frac{\cos qz}{\cos X_s}\right]
=\frac{D}{\varepsilon}\left[1-\frac{X_s}{\sin X_s}\cos qz\right],$$

where the second form uses $k_t^2=X_s\cot X_s$. At the faces the bracket is $1-k_t^2=0.93$. At the centre it is $1-1.525/0.999=-0.53$. The field changes sign inside the plate and its integral is zero.

The effect on the frequency follows from an energy identity. Multiply $-\rho\omega^2u=T'$ by $u$ and integrate by parts. The boundary term vanishes because $T=0$ at the faces, leaving

$$\omega^2\int\rho u^2\,dz=\int Tu'\,dz .$$

Write $S=u'$ for the strain and $\langle\ldots\rangle$ for the average over the thickness. Averaging $D=eS+\varepsilon E$ with zero voltage gives $D=e\langle S\rangle$. Using $e^2/\varepsilon=k_t^2c^D$,

$$\omega_s^2\int\rho u^2\,dz=c^Dd\left[\langle S^2\rangle-k_t^2\langle S\rangle^2\right].$$

The bracket would contain the full softening factor $1-k_t^2$ only if $\langle S\rangle^2=\langle S^2\rangle$, which means uniform strain. The strain here varies as $\cos qz$, so $\langle S\rangle^2$ is smaller than $\langle S^2\rangle$ and the softening is incomplete.

For weak coupling, the mode shape may be taken from the open-circuit plate, $S\propto\cos(\pi z/d)$. The error in the shape changes the frequency in second order, because the frequency is stationary with respect to the shape. Then $\langle S\rangle=2/\pi$ and $\langle S^2\rangle=1/2$, so

$$1-\frac{f_s^2}{f_p^2}\approx k_t^2\,\frac{(2/\pi)^2}{1/2}=\frac{8}{\pi^2}k_t^2 .$$

For $k_t^2=0.0698$ the right side is 0.0566, against the actual 0.0574. The factor $8/\pi^2=0.81$ thus explains why the tempting solution falls below the true coupling. It slightly overestimates the difference, giving 0.0132 where the actual difference is 0.0124.

A numerical solution for $u$ and the electric potential, made directly from the field equations in a polynomial basis, tests this reading. Its inputs were the extracted $k_t^2$, a stiffness $c^D=420$ GPa, a density of 3260 kg/m³, a relative permittivity of 10 and a thickness of 1102 nm. With the electrodes shorted it gave 5.000 GHz, and with them open 5.150 GHz. With the field forced to vanish everywhere it gave 4.967 GHz, which is $f_p\sqrt{1-k_t^2}$. The tempting solution mistook this last frequency for the series resonance.

## Two limits

When the gap is small, $\tan\delta\approx\delta$ and

$$k_t^2\approx\frac{\pi^2}{4}\frac{f_s}{f_p}\left(1-\frac{f_s}{f_p}\right).$$

Since $\tan\delta=\delta+\delta^3/3+\ldots$, this is low by a relative amount of about $\delta^2/3$, here 0.07 percent of the value. It gives 6.977 percent instead of 6.982 percent.

In the opposite limit $k_t^2$ approaches 1, $c^E$ approaches zero and so does $f_s$. From $X\cot X\approx1-X^2/3$,

$$k_t^2\approx1-\frac{\pi^2}{12}\left(\frac{f_s}{f_p}\right)^2 .$$

The tempting formula also tends to 0 for equal frequencies and to 1 for $f_s\to0$. Checking the end values alone would therefore not expose its fault; the rate of approach does.

## How well the frequencies fix the answer

Since $X_s$ is proportional to $f_s/f_p$, the chain rule gives

$$\frac{\partial k_t^2}{\partial f_s}=\frac{\pi}{2f_p}\left(\cot X_s-\frac{X_s}{\sin^2X_s}\right),\qquad
\frac{\partial k_t^2}{\partial f_p}=-\frac{f_s}{f_p}\frac{\partial k_t^2}{\partial f_s}.$$

The slopes are $-0.0452$ and $+0.0439$ percentage points per MHz. If each frequency was rounded to the nearest 0.01 GHz, each may be off by 5 MHz. The worst case has opposite errors and changes the result by about $5\times(0.0452+0.0439)=0.45$ percentage points. The full formula gives a range from 6.54 to 7.43 percent. With such rounding the third digit of 6.98 percent has no meaning, and even the second is uncertain. The digits are kept here because the stated frequencies are treated as exact.

## Electrodes with mass

Real electrodes have inertia. Let each have mass $m$ per unit area and be thin enough to move as a rigid layer. The plate exerts the force $-T$ per unit area on the upper electrode, so $-m\omega^2u=-T$, or $T=m\omega^2u$ at $z=d/2$. At the lower face the force is $+T$ and $T=-m\omega^2u$. For the antisymmetric solution $u=B\sin qz$ both conditions read

$$c^DqB\cos X-\frac{e}{\varepsilon}D=m\omega^2B\sin X .$$

Because $c^Dq=\rho v\omega$, the ratio $m\omega^2/(c^Dq)$ equals $g=m\omega/(\rho v)$. Thus $\cos X$ in the earlier expression for $B$ is replaced by $\cos X-g\sin X$, and

$$Z=\frac{1}{i\omega C_0}\left[1-\frac{k_t^2}{X(\cot X-g)}\right].$$

The pole now obeys $\cot X_p=g_p$, and the zero gives

$$k_t^2=X_s(\cot X_s-g_s),\qquad X_s=X_p\frac{f_s}{f_p},\qquad g_s=g_p\frac{f_s}{f_p}.$$

Take 100 nm of aluminium on each face, with a rough density of 2700 kg/m³, and keep both measured frequencies fixed. Then $m=2.7\times10^{-4}$ kg/m². With the AlN values above, $v=11351$ m/s and $g_p=0.2361$. This gives $X_p=1.33893$, $X_s=1.29993$ and $g_s=0.2292$, so

$$k_t^2=1.29993\,(0.2777-0.2292)=0.063 .$$

The same two frequencies now imply 6.3 percent, in an AlN layer of 939 nm instead of 1102 nm. The energy argument explains the direction. The load makes the strain more uniform, since $qz$ now reaches 1.34 at the face instead of 1.57. The ratio $\langle S\rangle^2/\langle S^2\rangle$ rises from 0.81 to 0.91, and a smaller material coupling produces the same separation. The elasticity of the aluminium is left out, so 6.3 percent is an estimate. The acoustic phase across 100 nm of aluminium is about 0.5 rad at this frequency, which is not small. Treated as elastic layers with a longitudinal stiffness of about 110 GPa, the same electrodes give 6.4 percent in about 925 nm of AlN. The argument for the direction holds for thin electrodes only, because thicker ones store strain energy themselves: with elastic aluminium the correction shrinks beyond about 100 nm and changes sign between 150 and 200 nm.

## Beside a real resonator

The stiffness, density and permittivity used here are rough typical values for AlN. Together with the extracted coupling they imply $e=1.61$ C/m². Commonly quoted constants for AlN ($e$ near 1.55 C/m², $c^E$ near 395 GPa, relative permittivity 10 to 10.7) give a material coupling $k_t^2$ of about 6.0 to 6.4 percent, so the ideal-plate result lies somewhat above it and the electrode-corrected one falls within it. The assumption of massless electrodes is broken in a real device at this frequency, and in the example, where the electrodes are treated as rigid layers, their mass moves the result by 0.7 percentage points. Treated as elastic layers, the same electrodes move it by about 0.55 percentage points.

Stray capacitance acts the other way from thin electrodes. It leaves $f_s$ unchanged, because a plate of zero impedance shorts it, but it lowers the parallel resonance. For a plate with the extracted coupling and an intrinsic $f_p$ of 5.15 GHz, a parallel capacitance of 5 percent of $C_0$ moves the pole to 5.143 GHz. The ideal formula would then read 6.68 percent.

Mechanical loss with an assumed quality factor of 1000 changes the reading by less than 0.01 percentage points, if the resonances are taken at the extremes of $|Z|$. With a rough temperature coefficient of $-25$ ppm/K, heating by 100 K lowers $f_s$ by 12.5 MHz. An equal fractional shift of $f_p$ leaves the ratio and the extracted coupling unchanged. If $f_p$ alone were read 10 K hotter, the result would be 6.93 percent. Lateral modes, fringing fields, the electrical resistance of the electrodes and the temperature dependence of the coupling itself are not included in these estimates. The numerical output below lists the values used.

## Table of computed values

```
GIVEN AND EXTRACTED
series resonance fs = 5.00 GHz
parallel resonance fp = 5.15 GHz
ratio fs/fp = 0.970874
relative gap (fp-fs)/fp = 0.029126
phase Xs = 1.525045 rad
complement delta = 0.045751 rad
tan(delta) = 0.045783
kt2 = 0.06982 = 6.98 percent
small-gap kt2 = 6.977 percent
e^2/(eps cE) = 7.51 percent
1-(fs/fp)^2 = 5.74 percent
PLATE WITH ROUGH AlN VALUES
stiffness cD = 420 GPa
density = 3260 kg/m3
relative clamped permittivity = 10.0
sound speed = 11351 m/s
thickness = 1102 nm
implied piezoelectric constant = 1.61 C/m2
Galerkin short-circuit frequency = 5.000000 GHz
Galerkin open-circuit frequency = 5.150000 GHz
Galerkin zero-field frequency = 4.9670 GHz
SENSITIVITY AND NEGLECTED EFFECTS
slope with fs = -0.0452 percentage points/MHz
slope with fp = 0.0439 percentage points/MHz
frequency rounding = +/- 5 MHz each
kt2 range from rounding = 6.54 to 7.43 percent
Al electrode thickness, each face = 100 nm
Al density (rough) = 2700 kg/m3
electrode load g at fp = 0.2361
loaded phases Xp, Xs = 1.33893, 1.29993 rad
electrode load g at fs = 0.2292
kt2 corrected for electrode mass = 6.30 percent
AlN thickness with electrodes = 939 nm
stray capacitance = 5 percent of C0
fp with stray capacitance = 5.1431 GHz
apparent kt2 with stray capacitance = 6.68 percent
assumed quality factor = 1000
apparent kt2 with loss = 6.986 percent
temperature coefficient (rough) = -25 ppm/K
fs shift for 100 K = -12.5 MHz
apparent kt2, fp read 10 K hotter = 6.93 percent
```
